# Long-Channel Transistor Current as a Difference of One Function, part 2

The aim is an explicit current formula for a thin-film transistor: a semiconductor film a few nanometres thick, with a gate on one side and air on the other. The channel has length \(L\), width \(W\) and electron mobility \(\mu\), and \(x\) runs from source to drain. \(V\) is the electron quasi-Fermi voltage, with values \(V_S\) and \(V_D\) at the channel ends, inside any contact resistance. \(Q\) is the magnitude of mobile charge per area, \(q>0\) the elementary charge and \(-q\psi\) the energy of the subband bottom. Also \(\phi=kT/q\) and \(U=V_G-V_T\), with gate voltage \(V_G\) and threshold \(V_T\).

For a long, uniform channel with constant mobility, the current from drain to source is

\[
I=G(V_S)-G(V_D),\qquad G(V)=\frac{\mu W}{L}F(V),\qquad F(V)=\int_V^\infty Q(V')\,dV'. \tag{1}
\]

It follows from \(I=\mu WQ\,dV/dx\), which combines drift and diffusion:

\[
I=W\left(\mu Q\frac{d\psi}{dx}-D\frac{dQ}{dx}\right). \tag{2}
\]

The diffusion constant obeys \(D/\mu=Q/Q'\), where the prime is a derivative with respect to \(\psi-V\). Equation (1) gives

\[
\frac{\partial I}{\partial V_D}=\frac{\mu W}{L}Q(V_D),\qquad
\frac{\partial I}{\partial V_S}=-\frac{\mu W}{L}Q(V_S). \tag{5}
\]

The current is a difference if and only if it is additive,

\[
I(a,b)+I(b,c)=I(a,c), \tag{7}
\]

where \(I(a,b)\) is the current for \(V_S=a\), \(V_D=b\). Velocity saturation, with electron speed \(v=\mu E/(1+\mu E/v_{\rm sat})\) and \(E=dV/dx\), breaks additivity. For \(V_D>V_S\) it gives

\[
I=\frac{\mu W\left[F(V_S)-F(V_D)\right]}{L+\mu(V_D-V_S)/v_{\rm sat}}. \tag{8}
\]

In the simplest case, with a sharp threshold and no diffusion, \(Q=C(U-V)\) and \(F=C(U-V)^2/2\), the square law, where \(C\) is the gate capacitance per area. For \(U=2\) V, \(V_S=0\) and \(V_D=1\) V, its midpoint voltage is 0.419 V.

The film has one occupied parabolic subband with effective mass \(m\) and two spin states. With \(\eta=(\psi-V)/\phi\), \(N=mkT/(\pi\hbar^2)\) and \(u=Q/(qN)\), the statistics give \(u=\ln(1+e^\eta)\), or \(\psi-V=\phi\ln(e^u-1)\).

**Electrostatics.** Let \(V_T\) be the gate voltage at which the subband bottom of the empty film lies at the energy of \(V=0\). Constant fixed charge and the work-function difference are absorbed in it. Filling the film lowers \(\psi\) in two ways. The dielectric, of thickness \(t_{\rm ox}\) and permittivity \(\varepsilon_{\rm ox}\), takes a voltage \(Qt_{\rm ox}/\varepsilon_{\rm ox}\). The field inside the film adds a further shift.

For the second part, let \(z\) run from the dielectric into the film, of thickness \(t\) and permittivity \(\varepsilon_f\). Let \(M(z)\) be the fraction of the electrons between \(0\) and \(z\). No field is assumed to leave the air side, so by Gauss's law the field at \(z\) ends on the electrons beyond it and has magnitude \(Q(1-M)/\varepsilon_f\). The potential has dropped by \(\delta(z)=\int_0^zQ(1-M)\,dz'/\varepsilon_f\) below its surface value, which raises the electron energy by \(q\delta\). In first-order perturbation theory the subband rises by \(q\) times the average of \(\delta\). Integration by parts gives

\[
\int_0^t\frac{dM}{dz}\,\delta\,dz
=\left[-(1-M)\delta\right]_0^t+\int_0^t(1-M)\frac{d\delta}{dz}\,dz
=\frac Q{\varepsilon_f}\int_0^t(1-M)^2dz .
\]

The boundary term vanishes because \(M(t)=1\) and \(\delta(0)=0\). Between hard walls the lowest state has density \((2/t)\sin^2(\pi z/t)\), so with \(r=z/t\) one has \(M=r-\sin(2\pi r)/(2\pi)\). Squaring \(1-M\) gives three terms:

\[
\int_0^1(1-r)^2dr+\frac1\pi\int_0^1(1-r)\sin(2\pi r)\,dr+\frac1{4\pi^2}\int_0^1\sin^2(2\pi r)\,dr
=\frac13+\frac1{2\pi^2}+\frac1{8\pi^2}.
\]

The middle integral is \(1/(2\pi)\), again by parts. The sum is \(1/3+5/(8\pi^2)=0.3967\). Both shifts are proportional to \(Q\), so they combine into one capacitance:

\[
\psi=U-\frac QC,\qquad
\frac1C=\frac{t_{\rm ox}}{\varepsilon_{\rm ox}}+\left(\frac13+\frac5{8\pi^2}\right)\frac t{\varepsilon_f}. \tag{9}
\]

This is a mean-field result to leading order in the charge. Exchange, correlation and image forces are left out. Exchange depends on the electron density, so it cannot be absorbed in \(V_T\); its size for the example is given at the end.

**The function.** Combining statistics and electrostatics,

\[
U-V=\frac QC+\phi\ln(e^u-1). \tag{10}
\]

At fixed gate voltage the differential is \(-dV=dQ/C+\phi\,e^u\,du/(e^u-1)\). As \(V\) goes to infinity, \(Q\) goes to zero. Changing the variable in \(F\) from \(V\) to charge therefore gives

\[
F=\int_0^Q\frac{Q_1}{C}\,dQ_1+\phi qN\int_0^u\frac{w\,e^w}{e^w-1}\,dw .
\]

The minus sign of \(dV\) has been used to put the limits in rising order. Since \(e^w/(e^w-1)=1+1/(e^w-1)\), the second integral is \(u^2/2+\int_0^uw\,dw/(e^w-1)\). The rest uses the dilogarithm \({\rm Li}_2(y)=\sum_{k\ge1}y^k/k^2\). Differentiating the series gives \(d\,{\rm Li}_2(e^{-w})/dw=-\sum_k e^{-kw}/k=\ln(1-e^{-w})\), and therefore

\[
\frac d{dw}\left[w\ln(1-e^{-w})-{\rm Li}_2(e^{-w})\right]=\frac{w\,e^{-w}}{1-e^{-w}}=\frac w{e^w-1}.
\]

At \(w=0\) the bracket equals \(-{\rm Li}_2(1)=-\pi^2/6\). The result is

\[
F=\frac{Q^2}{2C}+\phi qN\left[\frac{u^2}2+\frac{\pi^2}6+u\ln(1-e^{-u})-{\rm Li}_2(e^{-u})\right]. \tag{11}
\]

The two parts of \(F\) correspond to drift and diffusion. Since \(d\psi=-dQ/C\), the drift current is proportional to \(Q/C\) and the diffusion current to \(D/\mu\), both multiplied by \(-dQ/dx\). From \(du/d\eta=e^\eta/(1+e^\eta)=1-e^{-u}\), the Einstein relation becomes \(D/\mu=\phi u/(1-e^{-u})\), which is the factor under the second integral.

**Small charge.** For \(u\ll1\), the integrand \(w/(1-e^{-w})\) is close to one and the second part of \(F\) becomes \(\phi Q\). If also \(Q/C\ll\phi\), then \(F\approx\phi Q\) and \(Q\approx qN e^{(U-V)/\phi}\), so

\[
I\approx\frac{\mu W}L\phi qN e^{U/\phi}\left(e^{-V_S/\phi}-e^{-V_D/\phi}\right).
\]

This is the subthreshold current, carried by diffusion.

**Large charge.** For \(u\gg1\), \(\ln(e^u-1)\approx u\). Equation (10) becomes \(U-V\approx Q/C_s\), with \(1/C_s=1/C+\phi/(qN)\). The second term is the inverse quantum capacitance. In equation (11) the bracket tends to \(u^2/2+\pi^2/6\), so \(F\approx Q^2/(2C_s)\) plus a constant that cancels in the current. The square law of the first half returns with \(C_s\) in place of \(C\).

**An indium-oxide example.** Take a 3 nm In2O3 film on 10 nm of Al2O3 at 300 K, with \(L=W=10\) µm, \(U=2\) V, \(V_S=0\) and \(V_D=1\) V. Rough typical parameters are \(m=0.20\) electron masses, relative permittivities 9 for the film and 8 for the dielectric, and \(\mu=30\) cm²/Vs.

In equation (9), the dielectric is equivalent to \(10/8=1.25\) nm of vacuum and the film to \(0.3967\times3/9=0.132\) nm. Together they give \(C=0.6406\) µF/cm². The charge unit is \(qN=0.3460\) µC/cm², and \(\phi=25.85\) mV.

At the source, equation (10) gives \(Q=1.2231\) µC/cm² and \(u=3.535\). As a check, \(Q/C=1.909\) V and \(\phi\ln(e^u-1)=0.091\) V, which add up to 2.000 V. The two parts of equation (11) are

\[
F(0)=1.1677+0.0694=1.2371\ \mu{\rm C\,V/cm^2}.
\]

At the drain \(Q=0.6143\) µC/cm² and \(F(1\,{\rm V})=0.3188\) µC V/cm². With \(W/L=1\),

\[
I=30\times(1.2371-0.3188)=27.55\ \mu{\rm A}\quad(2.755\times10^{-5}\ {\rm A}).
\]

For an independent test, the continuity equation was solved for \(V(x)\) on 800 cells, with \(Q(V)\) from equation (10) and without \(F\). It gave 27.5494 µA, the same as the difference formula to all printed digits. The square law with \(C_s\) gives 27.51 µA. The midpoint voltage is 0.419 V, as in the simplest case.

By equation (5), the output conductance is \(30\times0.6143=18.43\) µS. At \(V_D=3\) V the drain term is negligible and the constant-mobility formula gives \(30\times1.2371=37.11\) µA. The drain charge it implies is too small to be physical, since no attainable electron speed could carry the current with it.

Diffusion carries 4.7 % of the current at the source and 5.4 % at the drain. Its ratio to drift is \((\phi C/qN)/(1-e^{-u})\), which rises as the charge falls.

**Testing additivity.** Splitting the range from 0 to 1 V at 0.5 V gives three solved currents for each model. The defect is the sum of the two partial currents minus the whole, relative to the whole. It is below \(2\times10^{-6}\) % for constant mobility, for \(\mu\propto Q^{0.3}\), and for a mobility that rises by 50 % from source to drain. A threshold rising by 0.5 V from source to drain gives 1.3 %.

For velocity saturation, take \(v_{\rm sat}=10^7\) cm/s and shorten the channel to 0.2 µm. Then \(\mu/(Lv_{\rm sat})=0.15\) per volt, and equation (8) predicts a defect of \(1.15/1.075-1=7.0\) %. The solved currents give 6.98 %.

**Comparison with real devices.** Films of a few nanometres and mobilities of tens of cm²/Vs are within the range of In2O3 thin-film transistors, but 10 µm is long for a scaled device. The ideal film has a constant mobility and a sharp subband edge; disorder and traps can change both. The sharp edge is a strong idealization here. In a simple relaxation-time picture, the mobility corresponds to a scattering time \(\tau=\mu m/q=3.4\) fs and an energy width \(\hbar/\tau=0.19\) eV. This exceeds \(kT\) and also the 0.091 eV between the subband edge and the quasi-Fermi level at the source. The example therefore illustrates the formula, and the small corrections from statistics given below apply to the ideal film only. With the trial law \(\mu\propto Q^{0.3}\), its prefactor fixed once to give 30 cm²/Vs at \(V=0\), the current falls by 7.6 %, the largest of the changes listed in the output for the 10 µm example. The current remains a difference, but with another function. Traps with a trial density of \(10^{12}\) per eV and cm², spread over all energies and with their charge counted from the subband edge at fixed \(V_T\), lower it by 1.1 %. The quasi-Fermi level lies above the edge along the whole channel, so most of this comes from trap states above the edge. Traps confined to the gap are nearly full at this bias. They lower the current by only about 0.3 % at fixed \(V_T\) and act mainly by shifting the threshold, by 0.25 V for each eV of gap they fill. Band tails and changes of threshold under bias were not sized.

Contact resistance shifts both channel ends. By equation (5), a small resistance \(R\) at each end changes the current by the fraction \(-R(\mu W/L)[Q(V_S)+Q(V_D)]\). A trial value of 1 kΩ µm per contact gives \(R=100\) Ω and a loss of 0.55 %. Velocity saturation costs 0.30 % at 10 µm. Both fractions grow as \(1/L\) while they are small. At 0.2 µm, equation (8) gives a loss of \(1-1/1.15=13\) % from velocity saturation alone. That short channel illustrates equation (8) and is not a device prediction. The trial contacts alone would cost about 22 % there and would give an additivity defect of about \(-0.5\) % in the terminal voltages. A one-dimensional heating estimate through 300 nm of SiO2 gives more than 100 K at that length.

Further effects were sized for the 10 µm example at this bias:

- Solving the Schrödinger and Poisson equations together, with four subbands between hard walls, raises the current by 0.3 %. If the wall at the dielectric is replaced by a 2.5 eV barrier with a mass of 0.3 electron masses, the electrons move closer to the gate and the rise is about 2 %.
- Exchange, taken to first order, lowers the quasi-Fermi level at the source by 0.05 to 0.06 eV at fixed charge and raises the current by 3 to 4 %, depending on how the surrounding dielectrics are treated. This is as large as the correction from statistics below. Correlation was not sized.
- A mass larger by 25 % raises it by 1.0 %, with \(C\) and \(V_T\) fixed.
- Statistics at 360 K raise it by 0.1 %, with \(V_T\) and mobility fixed.
- Nondegenerate statistics would overestimate it by 2.9 %.
- Lateral fields change the local charge by an estimated few hundredths of a percent or less.
- Heating through an assumed 300 nm of SiO2 beneath the gate, resting on a good heat sink such as silicon, is about 0.06 K. On a glass substrate it would be of order 1 K.

If there is no fixed charge, the dielectric field at the source is 1.7 MV/cm, against a rough breakdown field of 7 MV/cm. Fixed charge is hidden in \(V_T\) but changes this field: ionized donors at \(5\times10^{19}\) cm\(^{-3}\) in the film would reverse its sign. The next estimate uses the field without fixed charge. Tunnelling through an ideal 2.5 eV barrier, with a mass of 0.3 electron masses, has a WKB exponential factor near \(10^{-31}\), so this current is negligible. Leakage through defects is not included in that estimate. The numerical output lists the inputs and the remaining intermediate values.

## Computed values

```
Temperature 300 K; thermal voltage 25.852 mV
In2O3 film 3.0 nm; mass 0.20 m_e; kappa 9.0
Al2O3 gate dielectric 10.0 nm; kappa 8.0
Length 10.0 um; width 10.0 um
Mobility 30.0 cm2/Vs
V_G-V_T 2.00 V; V_S 0.00 V; V_D 1.00 V
Film depth factor: formula 0.39666; solved 0.39663
Oxide capacitance 0.7083 uF/cm2
Gate capacitance C 0.6406 uF/cm2
Subband density N 2.1598e+12 cm^-2
Charge unit qN 0.3460 uC/cm2; qN/C 0.5402 V
V=0.0 V: Q=1.22311e+00 uC/cm2; u=3.5346e+00; F=1.237097e+00 uC V/cm2
V=0.5 V: Q=9.18137e-01 uC/cm2; u=2.6532e+00; F=7.018104e-01 uC V/cm2
V=1.0 V: Q=6.14257e-01 uC/cm2; u=1.7751e+00; F=3.187839e-01 uC V/cm2
V=3.0 V: Q=5.49378e-18 uC/cm2; u=1.5876e-17; F=1.420251e-19 uC V/cm2
Source electron density 7.6341e+12 cm^-2
F(V_S)-F(V_D) 0.918313 uC V/cm2
Prefactor mu W/L 30.000 cm2/Vs
Current from F 27.5494 uA
Current from continuity solver 27.5494 uA
Current at V_D=3 V 37.1129 uA
Square-law current 27.5095 uA
Output conductance at V_D 18.4277 uS
V at mid-channel 0.4192 V
Diffusion share of current at source 4.70 %
Diffusion share of current at drain 5.45 %
Additivity defect, split at 0.5 V, relative to whole current:
  constant mobility 3.8e-08 %
  density-dependent mobility 1.2e-06 %
  mobility rising 50 % along channel 3.0e-08 %
  threshold rising 0.5 V along channel 1.305 %
  velocity saturation, L=0.2 um 6.977 %
Change of the example current:
  mobility ~ density^0.3 (trial), fixed at source -7.58 %
  traps 1e+12 /eV/cm2 (trial) -1.09 %
  contacts 1.0 kOhm um each (trial) -0.55 %
  velocity limit 1e+07 cm/s -0.299 %
  film polarization and upper subbands 0.323 %
  mass 25 % larger 1.015 %
  360 K statistics, V_T and mobility fixed 0.121 %
  nondegenerate statistics instead 2.858 %
Subband spacing 0.6155 eV; second-subband share 4.31e-08 %
Lateral field maximum 1.494 kV/cm
Charge error from lateral bending 3.13e-04 %
Charge error from air-side field, order of size 2.15e-02 %
Heating through 300 nm SiO2, 1.4 W/mK: 0.0590 K
Oxide field 1.727 MV/cm; rough breakdown 7.0 MV/cm
Tunnel barrier 2.5 eV, mass 0.3 m_e; log10 transmission -30.8
```
